# Semilocal Functionals and the Long-Range Interaction of Spherical Neutral Atoms: a numerical check

```python
# Result under test: a semilocal energy E = integral f(n, grad n) gives two neutral
# spherical atoms an interaction that decays exponentially with distance R, while
# correlated dipole excitations give -C6/R^6.
# Test system: two H atoms, parallel spins. Internal units: hartree and bohr.
# n_a, n_b: atomic densities; L_n, L_g: largest sampled |df/dn| and |df/d(grad n)|.
import numpy as np
from math import factorial, pi
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto
from pyscf.dft import libxc

EV = const.physical_constants['Hartree energy in eV'][0]
EH_J = const.physical_constants['Hartree energy'][0]
A0 = const.physical_constants['Bohr radius'][0]
C_P = 0.75 * (6 / pi) ** (1 / 3)      # fully spin-polarized local exchange


def pair_grid(R, n_u=100, n_half=60):
    """Axially symmetric quadrature in prolate coordinates, nuclei at z = -R/2, R/2."""
    x, wx = np.polynomial.legendre.leggauss(n_u)
    u, wu = 20 * (x + 1), 20 * wx
    y, wy = np.polynomial.legendre.leggauss(n_half)
    eta = np.concatenate([(y - 1) / 2, (y + 1) / 2])
    weta = np.concatenate([wy, wy]) / 2
    xi, et = np.meshgrid(1 + u / R, eta, indexing='ij')
    w = 2 * pi * R**3 / 8 * (xi**2 - et**2) * np.outer(wu / R, weta)
    ra, rb = R * (xi + et) / 2, R * (xi - et) / 2
    rho = R / 2 * np.sqrt((xi**2 - 1) * (1 - et**2))
    z = R * xi * et / 2
    return [q.ravel() for q in (ra, rb, rho, z, w)]


def density(r):
    return np.exp(-2 * r) / pi


def lda_interaction(R):
    """Non-additive local exchange, arranged to avoid cancellation."""
    ra, rb, _, _, w = pair_grid(R)
    high = density(np.minimum(ra, rb))
    ratio = np.exp(-2 * np.abs(ra - rb))
    extra = np.expm1(4 / 3 * np.log1p(ratio)) - ratio ** (4 / 3)
    return -C_P * np.sum(w * high ** (4 / 3) * extra)


def pbe(n, grad):
    """PBE energy density and the sizes of its derivatives, one spin only."""
    up = np.vstack([n, grad[0], np.zeros_like(n), grad[1]])
    exc, vxc = libxc.eval_xc('pbe,pbe', (up, np.zeros_like(up)), spin=1, deriv=1)[:2]
    size = np.hypot(grad[0], grad[1])
    seen = n > 1e-10                  # stay clear of the library's density cutoff
    dn = np.max(np.abs(vxc[0][:, 0][seen]))
    dg = np.max(np.abs(2 * vxc[1][:, 0] * size)[seen])
    return exc * n, dn, dg


def pbe_interaction(R):
    ra, rb, rho, z, w = pair_grid(R)
    n_a, n_b = density(ra), density(rb)
    g_a = -2 * n_a * np.array([rho / ra, (z + R / 2) / ra])
    g_b = -2 * n_b * np.array([rho / rb, (z - R / 2) / rb])
    f_a, f_b, f_ab = pbe(n_a, g_a)[0], pbe(n_b, g_b)[0], pbe(n_a + n_b, g_a + g_b)[0]
    slopes = []
    for lam in (0.01, 0.25, 0.5, 0.75, 1.0):
        slopes.append(pbe(n_a + lam * n_b, g_a + lam * g_b)[1:])
        slopes.append(pbe(lam * n_b, lam * g_b)[1:])
    L_n, L_g = np.max(slopes, axis=0)
    return np.sum(w * (f_ab - f_a - f_b)), L_n, L_g


def electrostatic(R):
    return np.exp(-2 * R) * (1 / R + 5 / 8 - 3 * R / 4 - R**2 / 6)


def overlap(R):
    return (1 + R + R**2 / 3) * np.exp(-R)


def kinetic(R):
    s = overlap(R)
    return 2 / 3 * s * R**2 * np.exp(-R) / (1 - s**2)


# --- electrostatics, orbital overlap, kinetic energy and tail by direct quadrature
R = 4.0
ra, rb, rho, z, w = pair_grid(R)
phi_direct = 1 / R - np.sum(w * density(ra) / rb)
phi_shell = quad(lambda s: 4 * pi * s**2 * density(s) * (1 / R - 1 / s), R, 40,
                 epsabs=1e-14)[0]
assert abs(phi_direct - phi_shell) < 1e-9
assert abs(phi_shell - (1 + 1 / R) * np.exp(-2 * R)) < 1e-11
phi_a = (1 + 1 / ra) * np.exp(-2 * ra)
es_direct = (1 + 1 / R) * np.exp(-2 * R) - np.sum(w * density(rb) * phi_a)
assert abs(es_direct / electrostatic(R) - 1) < 1e-6
ab = np.exp(-ra - rb) / pi
s_direct = np.sum(w * ab)
t_ab = 0.5 * np.sum(w * ab * (ra**2 + rb**2 - R**2) / (2 * ra * rb))
t_direct = (1 - 2 * s_direct * t_ab) / (1 - s_direct**2) - 1
assert abs(s_direct / overlap(R) - 1) < 1e-8
assert abs(t_direct / kinetic(R) - 1) < 1e-6
tail_direct = np.sum((w * density(rb))[z < 0])
assert abs(tail_direct / ((R + 2) / 4 * np.exp(-R)) - 1) < 1e-6

# --- asymptotic law of local exchange


def k_integrand(t):
    x = np.exp(-2 * t)
    return np.exp(4 * t / 3) * (np.expm1(4 / 3 * np.log1p(x)) - x ** (4 / 3))


K = 2 * quad(k_integrand, 0, 60, epsabs=1e-12, limit=200)[0]
prefactor = 3 * K * C_P / (16 * pi ** (1 / 3))
law_ratio = {r: lda_interaction(r) / (-prefactor * r * np.exp(-4 * r / 3))
             for r in (20.0, 40.0, 80.0)}
errors = [abs(v - 1) for v in law_ratio.values()]
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.03

# --- dispersion coefficient of H from p pseudostates r^p exp(-r)


def moment(m):
    return factorial(m) / 2 ** (m + 1)


def pseudostates(size):
    p = range(2, 2 + size)
    S = np.array([[moment(i + j) for j in p] for i in p])
    H = np.array([[0.5 * (i * j * moment(i + j - 2) - (i + j) * moment(i + j - 1)
                          + moment(i + j)) + moment(i + j - 2) - moment(i + j - 1)
                   for j in p] for i in p])
    d = np.array([2 * moment(i + 2) for i in p])
    norm = 1 / np.sqrt(np.diag(S))
    e, c = eigh(H * np.outer(norm, norm), S * np.outer(norm, norm))
    return e + 0.5, (c.T @ (d * norm)) / np.sqrt(3)


def c6_sum(omega, zt):
    return 6 * np.sum(np.outer(zt**2, zt**2) / np.add.outer(omega, omega))


omega, zt = pseudostates(7)
C6 = c6_sum(omega, zt)
alpha = 2 * np.sum(zt**2 / omega)
assert abs(alpha - 4.5) < 1e-6
assert abs(C6 / c6_sum(*pseudostates(5)) - 1) < 1e-3
R = 20.0
pair_energy = np.add.outer(omega, omega).ravel()
coupling = np.concatenate([q * np.outer(zt, zt).ravel() for q in (1, 1, -2)]) / R**3
H_pair = np.diag(np.concatenate([[0.0], np.tile(pair_energy, 3)]))
H_pair[0, 1:] = H_pair[1:, 0] = coupling
e_pair = np.linalg.eigvalsh(H_pair)[0]
assert abs(e_pair / (-C6 / R**6) - 1) < 1e-4

# --- classical mean dipoles: zero is the minimum beyond a critical distance
R_crit = (2 * alpha) ** (1 / 3)
for factor, sign in ((1.01, 1), (0.99, -1)):
    off = -2 / (factor * R_crit) ** 3
    assert sign * np.linalg.eigvalsh([[1 / alpha, off], [off, 1 / alpha]])[0] > 0

# --- fixed hydrogen densities: all contributions and the PBE bound estimated from sampled slopes
rows = []
for R in (6.0, 8.0, 12.0, 16.0, 20.0):
    e_pbe, L_n, L_g = pbe_interaction(R)
    bound = (R + 2) * np.exp(-R) * (L_n + 2 * L_g)
    assert abs(e_pbe) < bound
    ra, rb, _, _, w = pair_grid(R)
    n_overlap = np.sum(w * density(ra) * density(rb))
    rows.append((R, lda_interaction(R), e_pbe, electrostatic(R), kinetic(R),
                 -C6 / R**6, bound, n_overlap, L_n, L_g))
assert rows[-1][8] < 1.2 * rows[1][8] and rows[-1][9] < 1.2 * rows[1][9]
assert max(abs(v) for v in rows[-1][1:5]) < 0.01 * abs(rows[-1][5])
lda_per_overlap = [abs(r[1]) / r[7] for r in rows]
assert lda_per_overlap[3] > 10 * lda_per_overlap[1]

# --- self-consistent local exchange for the pair, all in the same basis and grid


def scf_pair(R):
    shells = [[0, [0.02 * 2.0**k, 1.0]] for k in range(11)]
    shells += [[1, [a, 1.0]] for a in (0.05, 0.15, 0.45)]
    mol = gto.M(atom=[['H', (0, 0, -R / 2)], ['H', (0, 0, R / 2)]], unit='Bohr',
                basis={'H': shells}, spin=2, verbose=0)
    keep = [i for i, lab in enumerate(mol.ao_labels(fmt=None)) if lab[3] not in ('x', 'y')]
    cut = np.ix_(keep, keep)
    S, T = mol.intor('int1e_ovlp')[cut], mol.intor('int1e_kin')[cut]
    attraction = []
    for zn in (-R / 2, R / 2):
        with mol.with_rinv_origin((0, 0, zn)):
            attraction.append(-mol.intor('int1e_rinv')[cut])
    m = len(keep)
    eri = mol.intor('int2e')[np.ix_(keep, keep, keep, keep)].reshape(m * m, m * m)
    _, _, rho, z, w = pair_grid(R)
    ao = mol.eval_gto('GTOval_sph', np.column_stack([rho, 0 * rho, z]))[:, keep]

    def evaluate(h, D):
        n = np.maximum(np.sum((ao @ D) * ao, axis=1), 0)
        J = (eri @ D.ravel()).reshape(m, m)
        energy = np.sum(h * D) + 0.5 * np.sum(J * D) - C_P * np.sum(w * n ** (4 / 3))
        vx = -4 / 3 * C_P * n ** (1 / 3)
        return energy, h + J + ao.T @ ((w * vx)[:, None] * ao), np.sum(w * n)

    def solve(h, electrons, F):
        for _ in range(300):
            eps, c = eigh(F, S)
            occ = c[:, :electrons]
            D = occ @ occ.T
            energy, F_new, count = evaluate(h, D)
            error = np.linalg.norm(F_new @ D @ S - S @ D @ F_new)
            if error < 1e-8:
                break
            F = F + 0.5 * (F_new - F)
        assert error < 1e-8 and abs(count - electrons) < 1e-5
        return energy, occ, eps

    e_a, c_a, _ = solve(T + attraction[0], 1, T + attraction[0])
    e_b, c_b, _ = solve(T + attraction[1], 1, T + attraction[1])
    h = T + attraction[0] + attraction[1]
    C = np.hstack([c_a, c_b])
    D_frozen = C @ np.linalg.inv(C.T @ S @ C) @ C.T
    e_frozen, F_frozen, _ = evaluate(h, D_frozen)
    e_full, _, eps = solve(h, 2, F_frozen)
    return e_full + 1 / R - e_a - e_b, e_full - e_frozen, eps[2] - eps[1]


scf_R = (12.0, 15.0, 18.0)
scf = [scf_pair(r) for r in scf_R]
powers = [-np.log(abs(scf[i + 1][0] / scf[i][0])) / np.log(scf_R[i + 1] / scf_R[i])
          for i in range(2)]
assert min(powers) > 6
assert all(s[1] < 1e-11 and s[2] > 0.1 for s in scf)
assert abs(scf[2][1]) < abs(scf[0][1]) * (scf_R[0] / scf_R[2]) ** 6

print(f"Bohr radius a0 = {A0:.6e} m")
print(f"Hartree energy E_h = {EV:.6f} eV")
print(f"Exchange constant C_p = {C_P:.6f} (dimensionless)")
print(f"Integral K = {K:.6f} (dimensionless)")
print(f"Local-exchange law prefactor = {prefactor:.6f} E_h")
for r, v in law_ratio.items():
    print(f"Local exchange / leading law at R = {r:.0f} a0: {v:.5f}")
print(f"Polarizability of H / (4 pi eps0) = {alpha:.6f} a0^3")
print(f"Critical distance for mean dipoles = {R_crit:.4f} a0")
print(f"C6 of H-H = {C6:.5f} E_h a0^6")
print(f"C6 of H-H = {C6 * EH_J * A0**6:.5e} J m^6")
print(f"Pair diagonalization at 20 a0 = {e_pair * EV:.5e} eV")
print(f"Largest sampled PBE slope L_n = {rows[-1][8] * EV:.4f} eV")
print(f"Largest sampled PBE slope L_g = {rows[-1][9] * EV:.4f} eV a0")
print("Fixed 1s densities, energies in eV:")
print("R/a0  local exch.   PBE xc      electrostatic")
for r in rows:
    print(f"{r[0]:4.0f}  {r[1]*EV:.3e}  {r[2]*EV:.3e}  {r[3]*EV:.3e}")
print("R/a0  kinetic     -C6/R^6     PBE bound from sampled slopes")
for r in rows:
    print(f"{r[0]:4.0f}  {r[4]*EV:.3e}  {r[5]*EV:.3e}  {r[6]*EV:.3e}")
print("R/a0  overlap integral (a0^-3)  |local exch.|/overlap (eV a0^3)")
for r, q in zip(rows, lda_per_overlap):
    print(f"{r[0]:4.0f}  {r[7]:.3e}  {q*EV:.3e}")
print("Self-consistent local exchange:")
print("R/a0  interaction (eV)  relaxation (eV)  orbital gap (eV)")
for r, s in zip(scf_R, scf):
    print(f"{r:4.0f}  {s[0]*EV:.3e}  {s[1]*EV:.3e}  {s[2]*EV:.3f}")
print(f"Effective inverse power, 12 to 15 a0: {powers[0]:.2f}")
print(f"Effective inverse power, 15 to 18 a0: {powers[1]:.2f}")
print("verified")
```

Running it gives:

```
Bohr radius a0 = 5.291772e-11 m
Hartree energy E_h = 27.211386 eV
Exchange constant C_p = 0.930526 (dimensionless)
Integral K = 2.649958 (dimensionless)
Local-exchange law prefactor = 0.315684 E_h
Local exchange / leading law at R = 20 a0: 1.06238
Local exchange / leading law at R = 40 a0: 1.03435
Local exchange / leading law at R = 80 a0: 1.01796
Polarizability of H / (4 pi eps0) = 4.500000 a0^3
Critical distance for mean dipoles = 2.0801 a0
C6 of H-H = 6.49903 E_h a0^6
C6 of H-H = 6.22180e-79 J m^6
Pair diagonalization at 20 a0 = -2.76324e-06 eV
Largest sampled PBE slope L_n = 23.4815 eV
Largest sampled PBE slope L_g = 0.7884 eV a0
Fixed 1s densities, energies in eV:
R/a0  local exch.   PBE xc      electrostatic
   6  -1.935e-02  -1.020e-02  -1.623e-03
   8  -1.779e-03  -1.575e-03  -4.874e-05
  12  -1.264e-05  -2.055e-05  -3.317e-08
  16  -8.020e-08  -1.431e-07  -1.860e-11
  20  -4.788e-10  -8.628e-10  -9.363e-15
R/a0  kinetic     -C6/R^6     PBE bound from sampled slopes
   6  7.641e-02  -3.790e-03  4.978e-01
   8  3.964e-03  -6.746e-04  8.419e-02
  12  6.016e-06  -5.923e-05  2.158e-03
  16  6.019e-09  -1.054e-05  5.078e-05
  20  4.758e-12  -2.763e-06  1.136e-06
R/a0  overlap integral (a0^-3)  |local exch.|/overlap (eV a0^3)
   6  1.491e-05  1.298e+03
   8  4.582e-07  3.882e+03
  12  3.260e-10  3.879e+04
  16  1.886e-13  4.252e+05
  20  9.708e-17  4.932e+06
Self-consistent local exchange:
R/a0  interaction (eV)  relaxation (eV)  orbital gap (eV)
  12  -6.127e-05  -2.906e-06  7.009
  15  -2.942e-06  -5.886e-08  7.021
  18  -1.510e-07  -9.524e-10  7.051
Effective inverse power, 12 to 15 a0: 13.61
Effective inverse power, 15 to 18 a0: 16.29
verified
```
